# Pseudo-Transient Continuation for SCF and the Capture of Saddle Points: verification in Python

```python
"""Pseudo-transient continuation for SCF, and capture by saddle points.

Result under test: for the flow dx/dt = R(x) = F(x) - x, linearized backward
Euler (1/h - R') d = R multiplies an error mode of eigenvalue lam by
1/(1 - h lam). A fixed point with unstable modes becomes attracting for
h > max 2 Re(lam)/|lam|^2, whereas mixing (forward Euler) leaves it once
the error has a component along an unstable mode. For real eigenvalues, a
limit h <= theta/lam_max, with theta < 1, keeps the saddle repelling.

Model: half-filled two-site Hubbard model in unrestricted mean field.
x = (x_up, x_down): occupation of site 1 minus site 2 for each spin
t: hopping, U: repulsion, q = U/(2t), R: residual, h: pseudo-time step
s: length in the growing-step rule h = s/|R|, theta: guard parameter
charge part c = (x_up + x_down)/2, magnetic part m = (x_up - x_down)/2
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

t, U = 1.0, 6.0
q = U / (2 * t)
s, theta, alpha = 0.5, 0.5, 0.2
start = np.array([0.51, 0.49])
I2 = np.eye(2)
MAG = np.array([1.0, -1.0]) / np.sqrt(2)
CHG = np.array([1.0, 1.0]) / np.sqrt(2)


def occupation_difference(potential_difference):
    d = potential_difference / 2
    vec = np.linalg.eigh(np.array([[d, -t], [-t, -d]]))[1][:, 0]
    return vec[0]**2 - vec[1]**2


def residual(x):
    # each spin feels the repulsion of the other spin
    return np.array([occupation_difference(U * x[1]),
                     occupation_difference(U * x[0])]) - x


def jacobian(x):
    slope = q / (1 + (q * x)**2)**1.5
    return np.array([[-1.0, -slope[1]], [-slope[0], -1.0]])


def implicit_step(x, h):
    return x + np.linalg.solve(I2 / h - jacobian(x), residual(x))


def energy(x):
    site1, site2 = (1 + x) / 2, (1 - x) / 2
    hopping = -2 * t * np.sum(np.sqrt(site1 * site2))
    return hopping + U * (site1[0] * site1[1] + site2[0] * site2[1])


def run(x, method, limit=500, tol=1e-10):
    """Return final x, convergence flag and trace (h, c, m, |R|, lam_max)."""
    trace = []
    x = np.array(x, float)
    for _ in range(limit):
        r = residual(x)
        norm = np.linalg.norm(r)
        lam = np.max(np.linalg.eigvals(jacobian(x)).real)
        h = alpha if method == "mixing" else s / max(norm, 1e-300)
        if method == "guarded" and lam > 0:
            h = min(h, theta / lam)
        trace.append((h, x.sum() / 2, (x[0] - x[1]) / 2, norm, lam))
        if norm < tol:
            return x, True, trace
        x = x + alpha * r if method == "mixing" else implicit_step(x, h)
    return x, False, trace


# Jacobian of the diagonalized map by finite differences
def numerical_jacobian(x, d=1e-5):
    return np.column_stack([(residual(x + d * e) - residual(x - d * e))
                            / (2 * d) for e in I2])


for point in (np.zeros(2), start, np.array([0.8, -0.3])):
    assert np.allclose(numerical_jacobian(point), jacobian(point), atol=1e-7)
lam_chg, lam_mag = np.sort(np.linalg.eigvals(
    numerical_jacobian(np.zeros(2))).real)
assert abs(lam_mag - (q - 1)) < 1e-7 and abs(lam_chg + q + 1) < 1e-7

# The dynamical saddle is a saddle of the energy
d = 1e-3
hess = np.array([[(energy(d * (a + b)) - energy(d * (a - b))
                   - energy(d * (b - a)) + energy(-d * (a + b))) / (4 * d * d)
                  for b in I2] for a in I2])
assert np.allclose(hess, -t * jacobian(np.zeros(2)), atol=1e-4)
hess_eigs = np.linalg.eigvalsh(hess)

# General response: real spectrum, unstable modes = negative curvatures
rng = np.random.default_rng(7)
B, C = rng.normal(size=(2, 6, 6))
A = B @ B.T + np.eye(6)              # minus the independent response
K = 3 * (C + C.T)                    # interaction kernel
response_eigs = np.linalg.eigvals(-A @ K - np.eye(6))
negative = np.sum(np.linalg.eigvalsh(np.linalg.inv(A) + K) < 0)
assert np.max(abs(response_eigs.imag)) < 1e-8 * np.max(abs(response_eigs))
assert 0 < negative == np.sum(response_eigs.real > 0)

# Magnetic fixed point and energies
m_star = np.sqrt(1 - 1 / q**2)
x_star = np.array([m_star, -m_star])
assert np.linalg.norm(residual(x_star)) < 1e-12
star_eigs = np.sort(np.linalg.eigvals(numerical_jacobian(x_star)).real)
assert np.allclose(star_eigs, [-1 - 1 / q**2, -1 + 1 / q**2], atol=1e-7)
E_saddle, E_star = energy(np.zeros(2)), energy(x_star)
assert abs(E_saddle - (U / 2 - 2 * t)) < 1e-12
assert abs(E_star + 2 * t**2 / U) < 1e-12

# Both methods follow the flow with first-order global error
flow = solve_ivp(lambda _, x: residual(x), (0, 1), start,
                 rtol=1e-10, atol=1e-12).y[:, -1]


def flow_error(steps, implicit):
    x, h = start.copy(), 1 / steps
    for _ in range(steps):
        x = implicit_step(x, h) if implicit else x + h * residual(x)
    return np.linalg.norm(x - flow)


order_ratios = [flow_error(200, k) / flow_error(400, k) for k in (False, True)]
assert all(abs(ratio - 2) < 0.15 for ratio in order_ratios)


# Measured multipliers at the saddle
def multiplier(h, direction, implicit=True):
    x = 1e-4 * direction
    new = implicit_step(x, h) if implicit else x + h * residual(x)
    return new @ direction / 1e-4


h_table = (0.25, 0.75, 1.25, 5.0)
table = [(h, multiplier(h, MAG), multiplier(h, CHG)) for h in h_table]
for h, g_mag, g_chg in table:
    assert abs(g_mag - 1 / (1 - h * lam_mag)) < 1e-5
    assert abs(g_chg - 1 / (1 - h * lam_chg)) < 1e-5
mix_mag, mix_chg = multiplier(alpha, MAG, False), multiplier(alpha, CHG, False)
mix_bad = multiplier(0.6, CHG, False)
assert abs(mix_mag - (1 + alpha * lam_mag)) < 1e-5
assert abs(mix_chg - (1 + alpha * lam_chg)) < 1e-5
assert abs(mix_bad - (1 + 0.6 * lam_chg)) < 1e-5 and abs(mix_bad) > 1
h_crit = brentq(lambda h: abs(multiplier(h, MAG)) - 1, 0.8, 1.5)
assert abs(h_crit - 2 / lam_mag) < 1e-5

# Complex unstable pair in a non-normal matrix
block = np.diag([0.5, 0.5, -1.0, -3.0])
block[0, 1], block[1, 0] = 2.0, -2.0
S = np.eye(4) + 0.5 * np.triu(np.ones((4, 4)), 1)
M = S @ block @ np.linalg.inv(S)


def spectral_radius(h):
    return np.max(abs(np.linalg.eigvals(np.linalg.inv(np.eye(4) - h * M))))


h_complex = brentq(lambda h: spectral_radius(h) - 1, 0.05, 2.0)
eigs = np.linalg.eigvals(M)
h_formula = max(2 * z.real / abs(z)**2 for z in eigs if z.real > 0)
assert abs(h_complex - h_formula) < 1e-8

# Capture radius of the growing step, linear symmetric residual
Q = np.linalg.qr(rng.normal(size=(4, 4)))[0]
L = Q @ np.diag([2.0, 0.5, -1.0, -4.0]) @ Q.T
capture = s * 0.5 / 2


def linear_norms(r, steps):
    x = np.linalg.solve(L, r)
    norms = [np.linalg.norm(r)]
    for _ in range(steps):
        r = L @ x
        size = np.linalg.norm(r)
        if size < 1e-12:
            break
        x = x + np.linalg.solve(np.eye(4) * size / s - L, r)
        norms.append(np.linalg.norm(L @ x))
    return np.array(norms)


for _ in range(50):
    v = rng.normal(size=4)
    norms = linear_norms(0.99 * capture * v / np.linalg.norm(v), 60)
    assert np.all(np.diff(norms) < 0) and norms[-1] < 1e-12
assert np.all(np.diff(linear_norms(1.01 * capture * Q[:, 1], 5)) > 0)

# Quadratic convergence at the magnetic solution
e = 1e-4
x = x_star + e * np.array([1.0, -1.0])
new = implicit_step(x, s / np.linalg.norm(residual(x)))
quad_measured = ((new[0] - new[1]) / 2 - m_star) / e**2
quad_formula = np.sqrt(2) / s + 3 * m_star / (2 * (q**2 - 1))
assert abs(quad_measured / quad_formula - 1) < 2e-3

# Three methods from one start
results = {k: run(start, k) for k in ("mixing", "growing", "guarded")}
assert all(result[1] for result in results.values())
assert np.linalg.norm(results["mixing"][0] - x_star) < 1e-8
assert np.linalg.norm(results["growing"][0]) < 1e-8
assert np.linalg.norm(results["guarded"][0] - x_star) < 1e-8

# End points from random starts
starts = rng.uniform(-1, 1, size=(200, 2))
counts = {}
for method in ("growing", "guarded"):
    saddle = magnetic = other = 0
    for x0 in starts:
        x, converged, _ = run(x0, method)
        if converged and np.linalg.norm(x) < 1e-6:
            saddle += 1
        elif converged and abs(abs(x[0] - x[1]) / 2 - m_star) < 1e-6:
            magnetic += 1
        else:
            other += 1
    counts[method] = (saddle, magnetic, other)
assert counts["growing"][0] > 0
assert counts["guarded"] == (0, len(starts), 0)

print(f"t = {t:.1f}, U = {U:.1f} (units of t); q = {q:.1f} (no unit)")
print(f"s = {s}, theta = {theta}, alpha = {alpha} (no unit)")
print(f"start x_up, x_down = {start[0]}, {start[1]} (no unit)")
print(f"saddle eigenvalues: magnetic {lam_mag:.4f}, charge {lam_chg:.4f}")
print(f"energy Hessian at saddle: {hess_eigs[0]:.4f}, {hess_eigs[1]:.4f} t")
print(f"magnetic solution m* = {m_star:.6f} (no unit)")
print(f"its eigenvalues: {star_eigs[0]:.4f}, {star_eigs[1]:.4f}")
print(f"energies: saddle {E_saddle:.4f} t, magnetic {E_star:.4f} t")
print("flow error ratio on halving the step: mixing "
      f"{order_ratios[0]:.3f}, implicit {order_ratios[1]:.3f}")
print(f"mixing multipliers, alpha {alpha}: m {mix_mag:.3f}, c {mix_chg:.3f}")
print(f"mixing charge multiplier, alpha 0.6: {mix_bad:.3f}")
for h, g_mag, g_chg in table:
    print(f"implicit multipliers, h {h:.2f}: m {g_mag:.4f}, c {g_chg:.4f}")
print(f"measured critical step at saddle: {h_crit:.5f} (no unit)")
print(f"complex pair 0.5 +- 2i: critical step {h_complex:.5f} (no unit)")
print(f"linear capture bound s*lam/2 on |R|: {s * lam_mag / 2:.3f} (no unit)")
print(f"quadratic constant: measured {quad_measured:.4f}, "
      f"formula {quad_formula:.4f}")
for method in ("growing", "guarded"):
    print(f"{method} run: n, h, c, m, |R|, largest eigenvalue (no units)")
    for n, (h, c, m, norm, lam) in enumerate(results[method][2][:17]):
        print(f"{n:2d} {h:.3e} {c:+.2e} {m:+.6f} {norm:.2e} {lam:+.3f}")
print("updates to |R| < 1e-10: " + ", ".join(
    f"{k} {len(v[2]) - 1}" for k, v in results.items()))
for method, (saddle, magnetic, other) in counts.items():
    print(f"{method}, {len(starts)} random starts: saddle {saddle}, "
          f"magnetic {magnetic}, unconverged {other}")
print("every check passed")
```

Printed output:

```
t = 1.0, U = 6.0 (units of t); q = 3.0 (no unit)
s = 0.5, theta = 0.5, alpha = 0.2 (no unit)
start x_up, x_down = 0.51, 0.49 (no unit)
saddle eigenvalues: magnetic 2.0000, charge -4.0000
energy Hessian at saddle: -2.0000, 4.0000 t
magnetic solution m* = 0.942809 (no unit)
its eigenvalues: -1.1111, -0.8889
energies: saddle 1.0000 t, magnetic -0.3333 t
flow error ratio on halving the step: mixing 1.995, implicit 2.000
mixing multipliers, alpha 0.2: m 1.400, c 0.200
mixing charge multiplier, alpha 0.6: -1.400
implicit multipliers, h 0.25: m 2.0000, c 0.5000
implicit multipliers, h 0.75: m -2.0000, c 0.2500
implicit multipliers, h 1.25: m -0.6667, c 0.1667
implicit multipliers, h 5.00: m -0.1111, c 0.0476
measured critical step at saddle: 1.00000 (no unit)
complex pair 0.5 +- 2i: critical step 0.23529 (no unit)
linear capture bound s*lam/2 on |R|: 0.500 (no unit)
quadratic constant: measured 3.0043, formula 3.0052
growing run: n, h, c, m, |R|, largest eigenvalue (no units)
 0 2.654e-01 +5.00e-01 +0.010000 1.88e+00 -0.488
 1 4.189e-01 +2.48e-01 +0.010115 1.19e+00 +0.551
 2 1.167e+00 +7.70e-02 +0.019444 4.29e-01 +1.763
 3 5.238e+00 +1.08e-02 -0.026207 9.55e-02 +1.968
 4 5.383e+01 +3.29e-04 +0.003218 9.29e-03 +2.000
 5 5.743e+03 +1.45e-06 -0.000031 8.71e-05 +2.000
 6 6.616e+07 +6.32e-11 +0.000000 7.56e-09 +2.000
 7 1.302e+16 -1.00e-17 -0.000000 3.84e-17 +2.000
guarded run: n, h, c, m, |R|, largest eigenvalue (no units)
 0 2.654e-01 +5.00e-01 +0.010000 1.88e+00 -0.488
 1 4.189e-01 +2.48e-01 +0.010115 1.19e+00 +0.551
 2 2.836e-01 +7.70e-02 +0.019444 4.29e-01 +1.763
 3 2.655e-01 +3.60e-02 +0.041468 2.29e-01 +1.883
 4 2.908e-01 +1.82e-02 +0.085023 2.47e-01 +1.719
 5 4.774e-01 +1.01e-02 +0.179375 4.18e-01 +1.047
 6 1.011e+00 +8.40e-03 +0.460708 4.94e-01 -0.396
 7 1.833e+00 +5.32e-03 +0.713158 2.73e-01 -0.772
 8 4.849e+00 +1.98e-03 +0.859451 1.03e-01 -0.858
 9 2.678e+01 +3.46e-04 +0.927925 1.87e-02 -0.884
10 7.051e+02 +1.26e-05 +0.942245 7.09e-04 -0.889
11 4.721e+05 +1.81e-08 +0.942808 1.06e-06 -0.889
12 2.113e+11 +3.89e-14 +0.942809 2.37e-12 -0.889
updates to |R| < 1e-10: mixing 131, growing 7, guarded 12
growing, 200 random starts: saddle 11, magnetic 189, unconverged 0
guarded, 200 random starts: saddle 0, magnetic 200, unconverged 0
every check passed
```
